Silicon-carbide polytypes as an Ising chain with third-neighbour couplings

A silicon-carbide polytype is a stack of Si–C bilayers. Here a bilayer means a silicon layer together with the carbon layer bonded vertically above it, so that both share one lateral position. Seen along the stacking axis, each bilayer occupies one of three lateral positions, A, B or C, and neighbouring bilayers must occupy different ones. The step from bilayer i to bilayer i+1 can therefore take two values, which are written as a spin:

σ_i = +1 for A→B, B→C or C→A,
σ_i = −1 for A→C, C→B or B→A.

The spin belongs to a step between bilayers. It has nothing to do with magnetism or with electron spin. The four polytypes treated here have the repeating sequences

2H: AB, spins + −
3C: ABC, spins + + +
4H: ABCB, spins + + − −
6H: ABCACB, spins + + + − − −.

For 4H, for example, the steps are A→B (+), B→C (+), C→B (−) and, closing the period, B→A (−). The spin pattern of 3C repeats after one step, although its letters repeat after three. In general the letters close after one spin period if the spins sum to a multiple of three; otherwise three spin periods are needed.

All energies E are static energies per bilayer, that is, per SiC pair. They are given in meV, because the differences are tiny fractions of a hartree. Vibrations, temperature and growth kinetics are left out, so "stable" below means lowest in static energy.

Two symmetries restrict how E can depend on the spins. A translation of the whole crystal changes the letters but not the steps, so E depends on the spins alone, and it does not matter where along the chain the counting starts. A half-turn about the stacking axis through an A site leaves A in place and exchanges B with C. It reverses every spin, while silicon and carbon keep their order along the axis. The rotated crystal has the same energy, so

E(−σ) = E(σ).

Now assume that the energy is a sum of local terms, each depending on at most four consecutive spins, so that the most distant spins in a term are third neighbours. A function of four two-valued variables can be expanded in products of distinct spins. The spin-reversal symmetry removes products of one or three spins. What remains is a constant, six pair products and one product of all four spins. After averaging along the chain, the pairs (1,2), (2,3) and (3,4) are equivalent, as are (1,3) and (2,4), while (1,4) stands alone. Define the chain averages

c_n = ⟨σ_i σ_{i+n}⟩, n = 1, 2, 3,
k = ⟨σ_i σ_{i+1} σ_{i+2} σ_{i+3}⟩.

The most general energy of this range is then

E = E0 − J1 c1 − J2 c2 − J3 c3 − K k.

With the minus signs, a positive J_n favours equal spins at distance n. The constant E0 is the energy of a chain of independent random spins with both signs equally likely, for which all four averages vanish. The couplings summarize the bonding; the mapping does not supply their values, which must come from total energies or from a microscopic model. The third-neighbour pair model makes the further assumption K = 0. Symmetry does not require this, and the consequences of a non-zero K are worked out below.

The averages follow by counting around one spin period. In 3C all spins are equal, so c1 = c2 = c3 = k = 1. In 2H the spins alternate: first and third neighbours are opposite, second neighbours are equal, and four consecutive spins contain two minus signs. Hence c1 = −1, c2 = 1, c3 = −1 and k = 1.

For 4H, the successive products are

first neighbours: + − + −, so c1 = 0
second neighbours: − − − −, so c2 = −1
third neighbours: − + − +, so c3 = 0.

Every group of four contains the whole period, with two minus signs, so k = 1. For 6H,

first neighbours: + + − + + −, so c1 = (4 − 2)/6 = 1/3
second neighbours: + − − + − −, so c2 = (2 − 4)/6 = −1/3
third neighbours: − − − − − −, so c3 = −1
groups of four: − + − − + −, so k = (2 − 4)/6 = −1/3.

Inserting these averages with K = 0 gives the four energies:

E(3C) = E0 − J1 − J2 − J3
E(2H) = E0 + J1 − J2 + J3
E(4H) = E0 + J2
E(6H) = E0 − J1/3 + J2/3 + J3.

Since E0 is common to all stackings, only differences matter for their order. Let Δ(X) = E(X) − E(3C). Subtracting the first line from each of the others gives

Δ(2H) = 2J1 + 2J3
Δ(4H) = J1 + 2J2 + J3
Δ(6H) = (2/3)J1 + (4/3)J2 + 2J3.

These three equations can be solved for the couplings. The first gives J1 + J3 = Δ(2H)/2. Putting this into the second leaves 2J2 = Δ(4H) − Δ(2H)/2. To isolate J3, subtract two thirds of the second equation from the third; J1 and J2 cancel:

Δ(6H) − (2/3)Δ(4H) = (2 − 2/3)J3 = (4/3)J3.

Therefore

J3 = (3/4)Δ(6H) − (1/2)Δ(4H)
J2 = (1/2)Δ(4H) − (1/4)Δ(2H)
J1 = Δ(2H)/2 − J3 = (1/2)Δ(2H) + (1/2)Δ(4H) − (3/4)Δ(6H).

Three differences determine three couplings, so a perfect reproduction of the four polytypes is no evidence for the model. Evidence needs at least one further stacking.

As a worked example, take the round parameters J1 = 5 meV, J2 = −3 meV, J3 = −0.5 meV and K = 0. They are chosen to show the competition between couplings and are not fitted to silicon carbide. Relative to E0, in meV per SiC pair,

3C: −5 + 3 + 0.5 = −1.5
2H: 5 + 3 − 0.5 = 7.5
4H: −3
6H: −5/3 − 1 − 0.5 = −3.167.

Relative to 3C, this gives

Δ(2H) = 9.000 meV = 3.31×10⁻⁴ hartree
Δ(4H) = −1.500 meV = −5.51×10⁻⁵ hartree
Δ(6H) = −1.667 meV = −6.12×10⁻⁵ hartree.

The order from lowest to highest is 6H, 4H, 3C, 2H. The inversion recovers the third coupling as J3 = 0.75(−1.667) − 0.5(−1.500) = −0.5 meV. It is a difference of two larger terms, −1.25 and −0.75 meV, and is therefore sensitive to errors in the input. If Δ(6H) and Δ(4H) each carry an error of magnitude δ, the error of J3 can reach (3/4 + 1/2)δ = 1.25δ. Here errors of 0.4 meV in unfavourable directions would be enough to bring J3 to zero.

The stability conditions become simple with the combination

a = J1 + 2J2.

For 6H to be lowest among the four, three differences must be negative:

E(6H) − E(3C) = (2/3)(a + 3J3) < 0
E(6H) − E(4H) = −a/3 + J3 < 0
E(6H) − E(2H) = −(4/3)(J1 − J2) < 0.

The first requires a < −3J3, the second a > 3J3, and the third J1 > J2. Together,

3J3 < a < −3J3 and J1 > J2.

The window for a is open if J3 is negative and closed otherwise. For 4H to be lowest, the corresponding differences are

E(4H) − E(3C) = a + J3 < 0
E(4H) − E(6H) = a/3 − J3 < 0
E(4H) − E(2H) = 2J2 − J1 − J3 < 0,

so that a < −J3, a < 3J3 and 2J2 < J1 + J3. Both sets of conditions were tested against direct comparison of the energies for random couplings.

In the example a = 5 − 6 = −1 meV, which lies inside the 6H window from −1.5 to 1.5 meV. The role of the smallest coupling can be read from

E(6H) − E(4H) = −a/3 + J3 = 0.333 − 0.500 = −0.167 meV.

Without J3, 4H would lie below 6H by 0.333 meV. The third-neighbour coupling, a tenth of J1 in magnitude, reverses their order.

A small coupling can decide the order because the two larger ones nearly cancel in a. To see how far this cancellation reaches, call a run of equal spins a band, and consider stackings in which every band contains at least two spins. Let w be the number of band boundaries per spin. A first-neighbour pair is opposite if it straddles a boundary, so c1 = 1 − 2w. Each boundary is straddled by two second-neighbour pairs, and none of these pairs can straddle two boundaries when bands are at least two wide, so c2 = 1 − 4w. For J3 = K = 0 the energy is therefore

E − E(3C) = 2wJ1 + 4wJ2 = 2wa.

At a = 0, all stackings in this class have the same energy, whatever their band widths. This includes 3C, 4H and 6H, but not 2H, whose bands are one spin wide. At this point J2 = −J1/2 and Δ(2H) = 2J1, so 2H lies above the degenerate group if J1 is positive.

The third-neighbour coupling splits the group. Each boundary is straddled by three third-neighbour pairs. If a band is two wide, one such pair straddles both of its boundaries and its spins are equal again; that pair has been counted twice as opposite, although it should not be counted at all. With w2 two-wide bands per spin, the fraction of opposite pairs is 3w − 2w2, and

c3 = 1 − 2(3w − 2w2) = 1 − 6w + 4w2.

The energy of any stacking in this class, with K = 0, becomes

E − E(3C) = 2wa + (6w − 4w2)J3.

A band of width n supplies one boundary per n spins. The energy can thus be assigned to the bands: a spin in a two-wide band contributes a + J3, and a spin in a band of width n ≥ 3 contributes (2a + 6J3)/n. At a = 0 these contributions are J3 for n = 2 and 6J3/n for wider bands. If J3 is negative, the lowest value is 2J3, at n = 3, so 6H is selected. If J3 is positive, every band of finite width contributes a positive energy, whereas 3C has no boundaries and lies at zero, so 3C is selected. For K = 0, the sign of a weak coupling thus chooses between a long-period polytype and the cubic one within this class. The rule depends on that assumption. A group of four spins has product −1 when it holds one boundary at its first or last link, so k = 1 − 4w + 4w2 and a non-zero K adds (4w − 4w2)K to the energy. At a = 0 the contributions become J3 for n = 2 and (6J3 + 4K)/n for wider bands; with K = −3J3, for instance, a negative J3 selects 4H and a positive J3 selects 6H.

Being lowest among four polytypes does not yet mean being lowest among all stackings. For a range of three neighbours this larger question can be settled by a finite search. Take each pattern of three consecutive spins as a node of a graph, which gives 2³ = 8 nodes. Adding the next spin leads from one node to another, and this move contains four consecutive spins, enough to fix one local energy term. A periodic stacking is a closed walk on the graph, and its energy per bilayer is the average of the terms along the walk.

If a closed walk visits a node twice, it can be cut there into two shorter closed walks. Repeating the cuts leaves cycles that visit no node twice and therefore have at most eight moves. The energy of the original stacking is the average of the energies of these cycles, weighted by their lengths, and cannot lie below the lowest of them. It is enough to search spin periods from one to eight.

For the example, this search gives −3.167 meV relative to E0 and the pattern + + + − − −. Within these periods, the six cyclic shifts of this pattern are the minimizers. Extending the search to period twelve gives the same lowest energy, as the argument requires. With these parameters, 6H is therefore the ground state among all periodic stackings.

The four-spin coupling must now be restored. Since k = 1 for 3C, 2H and 4H, it cancels from Δ(2H) and Δ(4H). For 6H, k = −1/3, and the term −Kk adds K/3 − (−K) = 4K/3 to the difference:

Δ(6H) = (2/3)J1 + (4/3)J2 + 2J3 + (4/3)K.

The inversion made for K = 0 then returns shifted values. The extra 4K/3, multiplied by 3/4, raises the inferred J3 by K and lowers the inferred J1 by K:

inferred J1 = J1 − K
inferred J2 = J2
inferred J3 = J3 + K.

The four polytypes determine these combinations and cannot separate K from the pair couplings. A fifth polytype helps only if it responds to a different combination, and 15R does not. Its spin period is + + + − −, with sum +1, so the letters close after 15 bilayers. The products are

first neighbours: + + − + −, so c1 = 1/5
second neighbours: + − − − −, so c2 = −3/5.

On a ring of five, three steps forward lead to the same spin as two steps back, so c3 = c2 = −3/5. A group of four omits one spin. The product of all five is +1, so the product of the four equals the omitted spin, and k is the mean spin, 1/5. Each of these averages is two fifths of the 4H value plus three fifths of the 6H value; for k, (2 × 1 + 3 × (−1/3))/5 = 1/5. Hence

E(15R) = [2E(4H) + 3E(6H)]/5,

whatever the values of J1, J2, J3 and K. In the example, Δ(15R) = 0.4(−1.500) + 0.6(−1.667) = −1.600 meV. A calculated 15R energy that departs from this average by more than the combined numerical error of the 15R, 4H and 6H energies shows that couplings beyond the present range matter. Agreement says nothing about K, and it does not prove that the range suffices. Five consecutive spins sum to ±1 in 4H, 6H and 15R, so bilayers five apart never carry equal letters in any of them, and a pair interaction at that separation leaves the relation intact.

The stacking 9R does separate K. Its spin period is + + −. The first-neighbour products are + − −, so c1 = −1/3. On a ring of three, two steps forward equal one step back, so c2 = −1/3; three steps return to the same spin, so c3 = 1. In a group of four the first and last spins coincide and their product is 1, which leaves a first-neighbour product, so k = −1/3. Subtracting the energy of 3C,

Δ(9R) = (4/3)(J1 + J2 + K).

The third-neighbour coupling cancels because c3 = 1 in both stackings. This relation gives J1 + K, while the inversion gives J1 − K:

J1 + K = (3/4)Δ(9R) − J2 = (3/4)Δ(9R) − (1/2)Δ(4H) + (1/4)Δ(2H)
J1 − K = (1/2)Δ(2H) + (1/2)Δ(4H) − (3/4)Δ(6H).

Half the difference of the two lines is

K = (3/8)Δ(9R) + (3/8)Δ(6H) − (1/2)Δ(4H) − (1/8)Δ(2H).

If K is ignored, the predicted value is (4/3)(J1 − K + J2), which is smaller than the true one by 8K/3 when K is positive.

The example shows the ambiguity in numbers. Replace the couplings by J1 = 5.25, J2 = −3, J3 = −0.75 and K = 0.25 meV. The differences for 2H, 4H and 6H remain 9.000, −1.500 and −1.667 meV. For 9R, however, the first set gives (4/3)(5 − 3) = 2.667 meV and the second (4/3)(5.25 − 3 + 0.25) = 3.333 meV. The shift, 0.667 meV, equals 8K/3 and is four times the energy that separates 4H from 6H.

A simple microscopic model shows that K need not be small beside J3. Let the atoms interact by central pair forces, keep them at ideal positions, and let the forces reach at most four bilayers. Two bilayers at separation m then interact with one energy if their letters are equal and another if they differ. The two ways of differing are related by the half-turn and have the same energy. Let W_m be the energy for equal letters minus that for different letters. Nearest bilayers always differ, so m = 1 contributes a constant.

Letters are equal when the intervening spins sum to a multiple of three. For m = 2 the two spins must be opposite, and the indicator, equal to 1 for equal letters and 0 otherwise, is

p2 = (1 − σ1σ2)/2.

For m = 3 all three spins must be equal. The sum of their three pair products is then 3, and otherwise −1, so

p3 = (1 + σ1σ2 + σ2σ3 + σ1σ3)/4.

For m = 4 two spins must be up and two down. Let S be the sum of the six pair products and Q the product of the four spins. Four equal spins give S = 6, Q = 1; a three-to-one division gives S = 0, Q = −1; a two-to-two division gives S = −2, Q = 1. The indicator

p4 = (3 − S + 3Q)/8

has the values 0, 0 and 1 in these cases, as required. The six pairs in S comprise three first, two second and one third neighbour. Averaging along the chain gives

⟨p2⟩ = (1 − c1)/2
⟨p3⟩ = (1 + 2c1 + c2)/4
⟨p4⟩ = (3 − 3c1 − 2c2 − c3 + 3k)/8.

The energy is a constant plus W2⟨p2⟩ + W3⟨p3⟩ + W4⟨p4⟩. Comparing the coefficients of c1, c2, c3 and k with −J1, −J2, −J3 and −K yields

J1 = W2/2 − W3/2 + 3W4/8
J2 = (W4 − W3)/4
J3 = W4/8
K = −3W4/8.

Thus K = −3J3: in this model, the interaction that produces the third-neighbour coupling also produces a four-spin coupling three times as large. The pair inversion would return J3 + K = −2J3, which has the wrong sign.

These relations were tested by summing an arbitrary oscillating pair energy over silicon and carbon atoms placed in three dimensions, leaving out bilayers more than four apart. In the energy unit of that model, J3 = −0.0028 and K = 0.0084, with ratio −3.000. Couplings extracted from five stackings predicted the energies of all 510 spin strings of length one to eight with a largest error of 1.4×10⁻¹⁴ in the same unit, which is rounding error. This confirms the mapping for pair forces of this range. Such forces always give K = −3J3, so the test does not cover an independent K; that the four averages suffice in general follows from the expansion in spin products. The model does not describe the bonding in silicon carbide, where the forces are not central pair forces and the ratio of K to J3 may be different. The numerical output lists the averages and energies used here.

Table of computed values

```
Spin averages c1, c2, c3, k (dimensionless)
  3C    1.0000   1.0000   1.0000   1.0000
  2H   -1.0000   1.0000  -1.0000   1.0000
  4H    0.0000  -1.0000   0.0000   1.0000
  6H    0.3333  -0.3333  -1.0000  -0.3333
  15R   0.2000  -0.6000  -0.6000   0.2000
  9R   -0.3333  -0.3333   1.0000  -0.3333
Chosen couplings, meV per SiC pair
  J1 = 5.000
  J2 = -3.000
  J3 = -0.500
  K = 0.000
Energy relative to E0, meV per SiC pair
  3C = -1.5000
  2H = 7.5000
  4H = -3.0000
  6H = -3.1667
Energy relative to 3C, meV per SiC pair
  2H = 9.0000
  4H = -1.5000
  6H = -1.6667
  15R = -1.6000
  9R = 2.6667
Energy relative to 3C, hartree per SiC pair
  2H = 3.3074e-04
  4H = -5.5124e-05
  6H = -6.1249e-05
Recovered J1, J2, J3 (meV): 5.0000 -3.0000 -0.5000
J1 + 2*J2 = -1.000 meV
6H window: -1.500 to 1.500 meV
Lowest energy, spin periods 1-8:  -3.1667 meV
Lowest energy, spin periods 1-12: -3.1667 meV
Ground-state spins: +++---
Alternative J1, J2, J3, K (meV): 5.250 -3.000 -0.750 0.250
Alternative 2H, 4H, 6H minus 3C (meV): 9.0000 -1.5000 -1.6667
Alternative 9R minus 3C = 3.3333 meV
Shift of 9R = 0.6667 meV
Atomistic pair-force test (arbitrary energy unit)
  J1, J2, J3, K = 1.67610 -0.13923 -0.00281 0.00843
  K/J3 = -3.0000 (dimensionless)
  spin strings tested = 510
  largest prediction error = 1.4e-14
```
